# Magnetic force theorem and constraining fields in a mean-field Hubbard model: a program that tests the result

```python
"""Magnetic force theorem and constraining fields in the mean-field Hubbard model.

Result under test: rotating exchange FIELDS gives the band-energy curvature K0,
built from J_ij = (1/4 pi) D_i D_j Im int G_up,ij G_dn,ji dE  (D_i = U M_i > 0).
Holding the MOMENTS with transverse constraining fields gives instead
    K = K0 + K0 (A - K0)^-1 K0,   A_i = B_i M_i,   B_i = U M_i / 2,
so K - K0 >= 0; for a ferromagnet w = w0 / (1 - w0 / D).
Convention: E = - sum_{i != j} J_ij e_i.e_j ; energy change = u.K.u / 2, where
u_i is the tilt of site i towards +x. M_i = moment size (n_up - n_down),
s_i = +1 or -1 its reference direction. Energies in eV, printed in meV.
"""
import numpy as np


def ground_state(hop, field_x, field_z, n_el):
    """Lowest determinant of hopping - field.sigma, with its observables."""
    n = len(hop)
    ham = np.block([[hop - np.diag(field_z), -np.diag(field_x)],
                    [-np.diag(field_x), hop + np.diag(field_z)]])
    level, vec = np.linalg.eigh(ham)
    rho = vec[:, :n_el] @ vec[:, :n_el].T
    up, dn = rho[:n, :n], rho[n:, n:]
    return dict(band=level[:n_el].sum(), kinetic=np.sum(hop * (up + dn)),
                charge=np.diag(up + dn), mx=2 * np.diag(rho[:n, n:]),
                mz=np.diag(up - dn), fermi=(level[n_el - 1] + level[n_el]) / 2,
                gap=level[n_el] - level[n_el - 1])


class Model:
    def __init__(self, hop, U, n_el, signs):
        self.hop, self.U, self.n_el = hop, U, n_el
        self.s = np.array(signs, float)
        self.n = len(hop)
        none = np.zeros(self.n)
        # Start from a modulated density: uniform charge has to be reached.
        charge = n_el / self.n * (1 + 0.01 * np.cos(1.0 + np.arange(self.n)))
        mz = self.s * charge
        for _ in range(500):
            state = ground_state(hop + np.diag(U * charge / 2), none,
                                 U * mz / 2, n_el)
            change = max(np.max(abs(state["mz"] - mz)),
                         np.max(abs(state["charge"] - charge)))
            mz, charge = state["mz"], state["charge"]
        assert change < 1e-11 and state["gap"] > 1e-3
        assert np.ptp(charge) < 1e-10
        # With uniform charge its potential is a constant shift: drop it.
        self.ref = ground_state(hop, none, U * mz / 2, n_el)
        assert np.allclose(self.ref["mz"], mz, atol=1e-10)
        assert np.allclose(self.ref["charge"], charge, atol=1e-10)
        self.M = self.s * mz
        assert np.all(self.M > 0)
        self.B = U * self.M / 2
        self.A = self.B * self.M
        self.E0 = self.total(self.ref)

    def total(self, st):
        return st["kinetic"] + self.U / 4 * np.sum(
            st["charge"]**2 - st["mx"]**2 - st["mz"]**2)

    def tilted(self, u, along, across):
        fx = along * np.sin(u) + across * np.cos(u)
        fz = self.s * (along * np.cos(u) - across * np.sin(u))
        return ground_state(self.hop, fx, fz, self.n_el)

    def bare_rise(self, u):
        return self.tilted(u, self.B, 0 * u)["band"] - self.ref["band"]

    def constrained(self, u, mode, start=None):
        """Find fields that make every moment point along its tilted axis.
        mode 'field': exchange field size kept; 'relaxed': self-consistent
        size; 'size': moment size kept at its reference value."""
        n = self.n
        x = np.r_[self.B, 0 * self.B] if start is None else start.copy()

        def residual(y):
            st = self.tilted(u, y[:n], y[n:])
            m_along = st["mx"] * np.sin(u) + self.s * st["mz"] * np.cos(u)
            m_across = st["mx"] * np.cos(u) - self.s * st["mz"] * np.sin(u)
            if mode == "field":
                second = y[:n] - self.B
            elif mode == "relaxed":
                second = y[:n] - self.U * m_along / 2
            else:
                second = m_along - self.M
            return np.r_[m_across, second]

        for _ in range(25):
            r = residual(x)
            if np.max(abs(r)) < 1e-12:
                break
            step = 1e-6
            jac = np.array([(residual(x + step * d) - residual(x - step * d))
                            / (2 * step) for d in np.eye(2 * n)]).T
            # Minimum-norm step: some field changes may leave the state as is.
            x = x - np.linalg.lstsq(jac, r, rcond=1e-7)[0]
        assert np.max(abs(residual(x))) < 1e-9
        st = self.tilted(u, x[:n], x[n:])
        return self.total(st) - self.E0, x

    def exchange(self):
        """Pair J and K0 from Green functions on a vertical line at E_F."""
        node, weight = np.polynomial.legendre.leggauss(400)
        angle = np.pi * (node + 1) / 4
        scale = 0.5
        y = scale * np.tan(angle)
        w = weight * np.pi / 4 * scale / np.cos(angle)**2
        z = (self.ref["fermi"] + 1j * y)[:, None, None] * np.eye(self.n)
        shift = np.diag(self.s * self.B)
        g_up = np.linalg.inv(z - (self.hop - shift))
        g_dn = np.linalg.inv(z - (self.hop + shift))
        product = g_up * np.transpose(g_dn, (0, 2, 1))
        integral = np.einsum("y,yij->ij", w, product.real)
        split = 2 * self.B
        J = -np.outer(split, split) * integral / (4 * np.pi)
        onsite = self.A - 2 * np.diag(J)      # direct on-site curvature
        np.fill_diagonal(J, 0)
        K0 = -2 * J + np.diag(self.s * (J @ self.s) * 2)
        assert np.allclose(onsite, np.diag(K0), atol=1e-8)   # sum rule
        return J, K0

    def renormalized(self, K0):
        return K0 + K0 @ np.linalg.solve(np.diag(self.A) - K0, K0)


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


meV = 1000.0
t, U = 0.2, 1.2
pair = np.array([[0, -t], [-t, 0]])
print(f"hopping t = {t*meV:.0f} meV, dimer and chain U = {U*meV:.0f} meV")

# ---- inequivalent sites: matrix formula on an open four-site chain ----
chain = Model(-t * (np.eye(4, k=1) + np.eye(4, k=-1)), U, 4, [1, -1, 1, -1])
J, K0 = chain.exchange()
K = chain.renormalized(K0)
u = 0.004 * np.array([1.0, -0.4, 0.7, 0.2])
rise, x = chain.constrained(u, "field")
assert close(chain.bare_rise(u), u @ K0 @ u / 2, 2e-4)
assert close(rise, u @ K @ u / 2, 2e-4)
assert np.allclose(x[4:] * chain.M, K @ u, atol=2e-4 * np.max(abs(K @ u)))
assert np.linalg.eigvalsh(K - K0).min() > -1e-9
print(f"chain moments, end and inner site: {chain.M[0]:.4f}, {chain.M[1]:.4f}")
print(f"chain J12 bare = {J[0,1]*meV:.3f} meV, "
      f"constrained = {-K[0,1]/2*meV:.3f} meV")
print(f"chain J23 bare = {J[1,2]*meV:.3f} meV, "
      f"constrained = {-K[1,2]/2*meV:.3f} meV")

# ---- half-filled dimer, antiferromagnetic ----
afm = Model(pair, U, 2, [1, -1])
J, K0 = afm.exchange()
K = afm.renormalized(K0)
M = afm.M[0]
assert close(M**2, 1 - 4 * t**2 / U**2, 1e-9)
assert close(J[0, 1], -M**2 * t**2 / (2 * U), 1e-7)
small = np.array([0.004, 0.004])
rise, x = afm.constrained(small, "relaxed")
J_held = -rise / (4 * small[0]**2)           # rise = -J (u1 + u2)^2
assert close(J_held, -t**2 / (2 * U), 2e-4)
assert close(-K[0, 1] / 2, J_held, 2e-4)
assert close(afm.bare_rise(small), -4 * J[0, 1] * small[0]**2, 2e-4)
print(f"half-filled dimer: M = {M:.5f}, M^2 = {M**2:.5f}, "
      f"splitting = {U*M*meV:.2f} meV")
print(f"J12 bare (Green functions) = {J[0,1]*meV:.4f} meV")
print(f"J12 constrained (energy curvature) = {J_held*meV:.4f} meV")
print(f"ratio bare/constrained = {J[0,1]/J_held:.4f}")
print(f"mean-field energy of the reference = {afm.E0*meV:.3f} meV")

# Unequal, non-collinear fields still give unit charges and equal moment sizes.
for fx, fz in [((0.1, 0.3), (0.5, -0.2)), ((-0.2, 0.05), (0.3, -0.7))]:
    st = ground_state(pair, np.array(fx), np.array(fz), 2)
    size = np.hypot(st["mx"], st["mz"])
    assert st["gap"] > 1e-3 and size.min() > 0.05
    assert np.allclose(st["charge"], 1, atol=1e-10)
    assert abs(size[0] - size[1]) < 1e-10

print("energy rise in meV: tilt/deg, bare, sizes relaxed, sizes fixed")
start_r = start_f = None
for degree in range(5, 90, 5):
    th = np.radians(degree)
    tilt = np.array([th, th])
    relaxed, start_r = afm.constrained(tilt, "relaxed", start_r)
    assert abs(relaxed + afm.E0 + 2 * t**2 / U * np.cos(th)**2) < 1e-8
    if degree <= 60:
        bare = afm.bare_rise(tilt)
        fixed, start_f = afm.constrained(tilt, "size", start_f)
        kinetic = -2 * t * np.sqrt(1 - M**2) * (np.cos(th) - 1)
        assert abs(fixed - kinetic) < 1e-8
        assert bare < fixed                  # lower bound at finite angle
        if degree % 20 == 0:
            print(f"  {degree:2d}  {bare*meV:8.4f}  {relaxed*meV:8.4f}"
                  f"  {fixed*meV:8.4f}")
quarter = np.array([np.pi / 2, np.pi / 2])
print(f"bare rise at 90 deg (parallel fields) = "
      f"{afm.bare_rise(quarter)*meV:.4f} meV")
print(f"relaxed constrained limit at 90 deg = {-afm.E0*meV:.4f} meV")

two_electrons = (np.kron(pair, np.eye(2)) + np.kron(np.eye(2), pair)
                 + U * np.diag([1, 0, 0, 1]))
exact = np.linalg.eigvalsh(two_electrons)
print(f"singlet-triplet gap: exact = {(exact[1]-exact[0])*meV:.3f} meV")
print(f"  from bare J, -8 J12 = {-8*J[0,1]*meV:.3f} meV; "
      f"from constrained J = {-8*J_held*meV:.3f} meV")


# ---- saturated ferromagnets: magnons ----
def magnon_set(model, index):
    """Bare, renormalized, directly constrained and dynamic magnon energy."""
    n, M = model.n, model.M[0]
    q = 2 * np.pi * index / n
    site = np.arange(n)
    split = model.U * M
    J, _ = model.exchange()
    bare = 4 / M * np.sum(J[0] * (1 - np.cos(q * site)))
    formula = bare / (1 - bare / split)
    tilt = 0.002 * np.cos(q * site)
    rise, _ = model.constrained(tilt, "field")
    held = 2 / M * 2 * rise / np.sum(tilt**2)
    assert close(model.bare_rise(tilt), bare * M / 4 * np.sum(tilt**2), 3e-4)
    assert close(held, formula, 3e-4)
    k = 2 * np.pi * site / n
    band = np.array([np.sum(model.hop[0] * np.cos(p * site)) for p in k])
    occupied = np.argsort(band)[:model.n_el]
    x = band[(occupied + index) % n] - band[occupied]
    flip = np.diag(split + x) - model.U / n   # one spin flip, mean field
    dynamic = np.linalg.eigvalsh(flip)[0]
    return bare, formula, held, dynamic


one = Model(pair, U, 1, [1, 1])
bare, formula, held, dynamic = magnon_set(one, 1)
split = U * one.M[0]
assert close(bare, 2 * t * split / (split + 2 * t), 1e-7)
levels = np.linalg.eigvalsh(pair)             # exact one-electron spectrum
exact_flip = levels[1] - levels[0]
assert close(held, exact_flip, 3e-4) and close(dynamic, exact_flip, 1e-9)
print(f"one-electron dimer: M = {one.M[0]:.3f}, splitting = {split*meV:.1f} meV")
print(f"q = pi mode: bare = {bare*meV:.2f} meV, constrained = {held*meV:.2f} meV")
print(f"  dynamic = {dynamic*meV:.2f} meV, exact = {exact_flip*meV:.2f} meV")

n_ring, U_ring = 10, 6.0
ring_hop = np.zeros((n_ring, n_ring))
for i in range(n_ring):
    ring_hop[i, (i + 1) % n_ring] = ring_hop[(i + 1) % n_ring, i] = -t
ring = Model(ring_hop, U_ring, 3, [1] * n_ring)
split = U_ring * ring.M[0]
print(f"ring: {n_ring} sites, {ring.n_el} electrons, U = {U_ring*meV:.0f} meV, "
      f"M = {ring.M[0]:.3f}")
print(f"ring splitting = {split*meV:.1f} meV")
print("magnons in meV: q/pi, bare, constrained, dynamic, bare deficit in %")
previous = 0.0
for index in range(1, n_ring // 2 + 1):
    bare, formula, held, dynamic = magnon_set(ring, index)
    deficit = 1 - bare / held
    assert 0 < bare < dynamic <= formula + 1e-9
    assert deficit > previous
    previous = deficit
    print(f"  {2*index/n_ring:.1f}  {bare*meV:8.2f}  {held*meV:8.2f}"
          f"  {dynamic*meV:8.2f}  {100*deficit:6.2f}")

print("done: every assertion held")
```

Output:

```
hopping t = 200 meV, dimer and chain U = 1200 meV
chain moments, end and inner site: 0.9445, 0.8910
chain J12 bare = -12.885 meV, constrained = -15.215 meV
chain J23 bare = -11.041 meV, constrained = -13.768 meV
half-filled dimer: M = 0.94281, M^2 = 0.88889, splitting = 1131.37 meV
J12 bare (Green functions) = -14.8148 meV
J12 constrained (energy curvature) = -16.6666 meV
ratio bare/constrained = 0.8889
mean-field energy of the reference = -66.667 meV
energy rise in meV: tilt/deg, bare, sizes relaxed, sizes fixed
  20    7.0346    7.7985    8.0410
  40   25.8531   27.5451   31.1941
  60   49.3538   50.0000   66.6667
bare rise at 90 deg (parallel fields) = 68.6292 meV
relaxed constrained limit at 90 deg = 66.6667 meV
singlet-triplet gap: exact = 121.110 meV
  from bare J, -8 J12 = 118.519 meV; from constrained J = 133.333 meV
one-electron dimer: M = 0.500, splitting = 600.0 meV
q = pi mode: bare = 240.00 meV, constrained = 400.00 meV
  dynamic = 400.00 meV, exact = 400.00 meV
ring: 10 sites, 3 electrons, U = 6000 meV, M = 0.300
ring splitting = 1800.0 meV
magnons in meV: q/pi, bare, constrained, dynamic, bare deficit in %
  0.2     57.83     59.75     59.52    3.21
  0.4    199.27    224.08    221.91   11.07
  0.6    353.89    440.49    436.32   19.66
  0.8    463.49    624.22    621.59   25.75
  1.0    501.98    696.11    695.34   27.89
done: every assertion held
```
